# Linear Field Lowering of the Bond-Breaking Barrier in the Thermochemical Model: a numerical check

```python
# Result under test: a field E lowers the barrier for breaking a bond by
#   p * (k + 2)/3 * E   (first order in E),
# p = bond dipole at the saddle minus bond dipole in the well,
# k = relative permittivity, (k + 2)/3 = Lorentz local-field factor.
# The lifetime then falls as exp(-gamma E), gamma = p (k + 2)/(3 kB T).
# Units: eV, angstrom, e*angstrom for dipoles, V/angstrom for local fields;
# 1 MV/cm = 0.01 V/angstrom. Lattice sums use 4 pi eps0 = 1, spacing a = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar

# ---------- example inputs (illustrative values for SiO2) ----------
permittivity = 3.9
dipole_change = 7.0        # e*angstrom
barrier0 = 2.0             # eV
temperature = 378.0        # K
field = 10.0               # MV/cm
thickness = 8.0            # nm
kT = const.k * temperature / const.e
MVCM = 0.01                # V/angstrom per MV/cm
lorentz = (permittivity + 2) / 3


def landscape(s):
    """Bond energy: well at s = 0, saddle at s = 1."""
    return barrier0 * (3 * s**2 - 2 * s**3)


def searched_barrier(local_field, dipole):
    """Barrier from a numerical search for the well and the saddle."""
    def energy(s):
        return landscape(s) - local_field * dipole(s)
    opts = {"xatol": 1e-10}
    well = minimize_scalar(energy, bounds=(-0.5, 0.5),
                           method="bounded", options=opts)
    top = minimize_scalar(lambda s: -energy(s), bounds=(0.5, 1.4),
                          method="bounded", options=opts)
    return -top.fun - well.fun


# ---------- test: slope is the dipole difference; curvature ----------
def curved_dipole(s):
    return 1.5 + 5 * s + 2 * s**2


h = 0.005
b_minus, b_zero, b_plus = [searched_barrier(F, curved_dipole)
                           for F in (-h, 0.0, h)]
slope_found = (b_plus - b_minus) / (2 * h)
curvature_found = (b_plus - 2 * b_zero + b_minus) / h**2
slope_formula = -(curved_dipole(1.0) - curved_dipole(0.0))
stiffness = 6 * barrier0   # |V''| at the well and at the saddle
curvature_formula = (5.0**2 + 9.0**2) / stiffness
# tolerances cover the finite-difference truncation
assert abs(slope_found - slope_formula) < 0.01
assert abs(curvature_found / curvature_formula - 1) < 0.02
assert abs(slope_found + curved_dipole(0.0)) > 1  # static dipole fails


# ---------- test: Lorentz factor from explicit dipole sums ----------
def layer_field(z, radius=300.5):
    """Normal field at height z over a square layer of unit dipoles."""
    n = np.arange(-301, 302)
    r2 = (n[:, None]**2 + n[None, :]**2).astype(float)
    keep = r2 <= radius**2
    if z == 0:
        keep &= r2 > 0
    r2 = r2[keep]
    near = np.sum((2 * z**2 - r2) / (r2 + z**2)**2.5)
    far = -2 * np.pi * radius**2 / (radius**2 + z**2)**1.5
    return near + far


layers = 41
reach = 6                  # fields of farther layers are negligible
sums = np.zeros(layers)
sums[:reach] = [layer_field(float(m)) for m in range(reach)]
index = np.arange(layers)
coupling = sums[np.abs(index[:, None] - index[None, :])]
polarizability = (3 / (4 * np.pi) * (permittivity - 1)
                  / (permittivity + 2))
unit = np.eye(layers)
induced = np.linalg.solve(unit - polarizability * coupling,
                          polarizability * np.ones(layers))
mid = layers // 2
macro_field = 1 - 4 * np.pi * induced[mid]
site_field = 1 + coupling[mid] @ induced
k_lattice = 1 + 4 * np.pi * induced[mid] / macro_field
factor_lattice = site_field / macro_field
assert abs(k_lattice - permittivity) < 1e-3
assert abs(factor_lattice - (k_lattice + 2) / 3) < 1e-3

# Short-circuited plates: dipole seen by the circuit when a unit dipole
# is added at each site of the middle layer (linear response).
shorted = coupling + 4 * np.pi / layers
added = unit[mid]
response = np.linalg.solve(unit - polarizability * shorted,
                           polarizability * shorted @ added)
circuit_dipole = 1 + response.sum()
# the two surface layers polarize less: an error of order 1/layers
assert abs(circuit_dipole / lorentz - 1) < 0.006

# Site without cubic symmetry: layer spacing stretched by 10 percent
stretch = 1.1
total = layer_field(0.0) + 2 * sum(layer_field(stretch * m)
                                   for m in range(1, reach))
site_share = 1 + total * stretch / (4 * np.pi)
factor_stretched = 1 + site_share * (permittivity - 1)
assert abs(site_share - 1 / 3) > 0.03

# Empty spherical cavity: match potential and normal displacement
matching = np.array([[1.0, 1.0], [1.0, -2 * permittivity]])
factor_cavity = np.linalg.solve(matching, [1.0, permittivity])[0]
assert abs(factor_cavity
           - 3 * permittivity / (2 * permittivity + 1)) < 1e-12


# ---------- test: lifetime slope from a first-passage time ----------
def log_passage_time(work):
    s = np.linspace(-0.6, 1.4, 20001)
    u = (landscape(s) - work * s) / kT
    inner = cumulative_trapezoid(np.exp(-u), s, initial=0)
    start = s >= 0
    return np.log(trapezoid((np.exp(u) * inner)[start], s[start]))


dw = 0.02
time_slope = -(log_passage_time(dw) - log_passage_time(-dw)) / (2 * dw)
slope_ratio = time_slope * kT
# the prefactor of the rate shifts the slope by a part of order kT/B0
assert abs(slope_ratio - 1) < 0.02

# ---------- worked example ----------
local_field = lorentz * field
work = dipole_change * local_field * MVCM
barrier_linear = barrier0 - work
gamma = dipole_change * lorentz * MVCM / kT
gamma_bare = dipole_change * MVCM / kT
zero_field = barrier0 / (dipole_change * lorentz * MVCM)

# ---------- neglected effects ----------
barrier_cubic = barrier0 * (1 - 2 * work / (3 * barrier0))**1.5
barrier_search = searched_barrier(local_field * MVCM,
                                  lambda s: dipole_change * s)
assert abs(barrier_cubic - barrier_search) < 1e-7
slope_cubic = np.sqrt(1 - 2 * work / (3 * barrier0))
dF = 0.001
slope_search = -(searched_barrier(local_field * MVCM + dF,
                                  lambda s: dipole_change * s)
                 - searched_barrier(local_field * MVCM - dF,
                                    lambda s: dipole_change * s)
                 ) / (2 * dF * dipole_change)
assert abs(slope_cubic - slope_search) < 1e-3
time_error = np.exp((barrier_cubic - barrier_linear) / kT)


def log_mean_rate(y):
    """Log of exp(y cos(angle)) averaged over all directions."""
    value = quad(lambda c: 0.5 * np.exp(y * (c - 1)), -1, 1,
                 points=[1 - 5 / y], epsabs=1e-13, epsrel=1e-11)[0]
    return y + np.log(value)


y = work / kT
orientation_slope = 1 / np.tanh(y) - 1 / y
for trial in (2.0, y):
    found = (log_mean_rate(trial + 0.01)
             - log_mean_rate(trial - 0.01)) / 0.02
    assert abs(found - (1 / np.tanh(trial) - 1 / trial)) < 1e-4

# Bond polarizability that grows by 1 cubic angstrom at the saddle:
# only the term quadratic in the field. The reaction field of the bond's
# own dipole adds a term linear in the field, which can be much larger.
volume_change = 1e-30
field_SI = local_field * 1e8
polar_shift = (0.5 * 4 * np.pi * const.epsilon_0 * volume_change
               * field_SI**2 / const.e)

# Electron tunnelling through the triangular barrier (T = 0, WKB)
electron_barrier = 3.1     # eV, rough
mass_ratio = 0.42          # rough tunnelling mass in the oxide
E_SI = field * 1e8
mass = mass_ratio * const.m_e


def tunnel_exponent(height):
    return (4 * np.sqrt(2 * mass) * (height * const.e)**1.5
            / (3 * const.hbar * const.e * E_SI))


exit_point = electron_barrier / E_SI * 1e9   # nm
action = quad(lambda x: 2 * np.sqrt(2 * mass * const.e * electron_barrier
                                    * (1 - x / exit_point))
              / const.hbar * 1e-9, 0, exit_point)[0]
assert abs(action / tunnel_exponent(electron_barrier) - 1) < 1e-6
assert exit_point < thickness
supply = quad(lambda w: w * np.exp(-tunnel_exponent(electron_barrier + w)),
              0, 2, epsabs=0, epsrel=1e-8)[0]
current = (const.e * const.m_e / (2 * np.pi**2 * const.hbar**3)
           * supply * const.e**2 * 1e-4)     # A/cm2
electrons = current / const.e * 1e-14        # per nm2 and second

# ---------- printed numbers ----------
print("INPUTS (illustrative values, SiO2)")
print(f"relative permittivity k: {permittivity:.1f}")
print(f"dipole change p: {dipole_change:.1f} e*angstrom")
print(f"zero-field barrier B0: {barrier0:.1f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"field: {field:.1f} MV/cm; thickness: {thickness:.1f} nm")
print(f"voltage: {field * thickness * 0.1:.1f} V")
print("TESTS")
print(f"barrier slope, search: {slope_found:.4f} e*angstrom")
print(f"barrier slope, formula: {slope_formula:.4f} e*angstrom")
print(f"static well dipole there: {curved_dipole(0.0):.1f} e*angstrom")
print(f"curvature, search: {curvature_found:.3f} eV/(V/angstrom)^2")
print(f"curvature, formula: {curvature_formula:.3f} eV/(V/angstrom)^2")
print(f"lattice k from dipole sums: {k_lattice:.5f}")
print(f"lattice local-field factor: {factor_lattice:.5f}")
print(f"circuit dipole per unit added dipole: {circuit_dipole:.4f}")
print(f"passage-time slope times kT: {slope_ratio:.4f}")
print("EXAMPLE")
print(f"Lorentz factor (k+2)/3: {lorentz:.4f}")
print(f"local field: {local_field:.2f} MV/cm")
print(f"barrier reduction: {work:.4f} eV")
print(f"barrier, linear law: {barrier_linear:.4f} eV")
print(f"gamma: {gamma:.3f} cm/MV")
print(f"gamma without Lorentz factor: {gamma_bare:.3f} cm/MV")
print(f"lifetime factor per 1 MV/cm: {np.exp(gamma):.1f}")
print(f"field of zero linear barrier: {zero_field:.2f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"barrier, cubic landscape: {barrier_cubic:.4f} eV")
print(f"lifetime ratio cubic/linear: {time_error:.0f}")
print(f"local slope, cubic/linear: {slope_cubic:.3f}")
print(f"work over kT, y: {y:.2f}")
print(f"slope factor, random orientation: {orientation_slope:.4f}")
print(f"site share of P/eps0, spacing +10%: {site_share:.4f}")
print(f"local-field factor, spacing +10%: {factor_stretched:.3f}")
print(f"local-field factor, empty cavity: {factor_cavity:.3f}")
print(f"gamma with cavity factor: {gamma_bare * factor_cavity:.3f} cm/MV")
print(f"quadratic polarizability shift (1 angstrom^3): {polar_shift * 1e3:.2f} meV")
print(f"electron barrier: {electron_barrier:.1f} eV; "
      f"mass: {mass_ratio:.2f} m_e")
print(f"tunnel distance: {exit_point:.2f} nm; exponent: {action:.2f}")
print(f"tunnelling current density: {current:.2e} A/cm2")
print(f"electrons per nm2 and second: {electrons:.1f}")
print("no test failed")
```

Running it gives:

```
INPUTS (illustrative values, SiO2)
relative permittivity k: 3.9
dipole change p: 7.0 e*angstrom
zero-field barrier B0: 2.0 eV
temperature: 378 K; kT: 0.03257 eV
field: 10.0 MV/cm; thickness: 8.0 nm
voltage: 8.0 V
TESTS
barrier slope, search: -7.0000 e*angstrom
barrier slope, formula: -7.0000 e*angstrom
static well dipole there: 1.5 e*angstrom
curvature, search: 8.833 eV/(V/angstrom)^2
curvature, formula: 8.833 eV/(V/angstrom)^2
lattice k from dipole sums: 3.90001
lattice local-field factor: 1.96667
circuit dipole per unit added dipole: 1.9614
passage-time slope times kT: 0.9945
EXAMPLE
Lorentz factor (k+2)/3: 1.9667
local field: 19.67 MV/cm
barrier reduction: 1.3767 eV
barrier, linear law: 0.6233 eV
gamma: 4.226 cm/MV
gamma without Lorentz factor: 2.149 cm/MV
lifetime factor per 1 MV/cm: 68.5
field of zero linear barrier: 14.53 MV/cm
NEGLECTED EFFECTS
barrier, cubic landscape: 0.7961 eV
lifetime ratio cubic/linear: 201
local slope, cubic/linear: 0.736
work over kT, y: 42.26
slope factor, random orientation: 0.9763
site share of P/eps0, spacing +10%: 0.2391
local-field factor, spacing +10%: 1.693
local-field factor, empty cavity: 1.330
gamma with cavity factor: 2.857 cm/MV
quadratic polarizability shift (1 angstrom^3): 1.34 meV
electron barrier: 3.1 eV; mass: 0.42 m_e
tunnel distance: 3.10 nm; exponent: 24.16
tunnelling current density: 3.65e-03 A/cm2
electrons per nm2 and second: 228.0
no test failed
```
